**Gray phonon conduction across a film between black walls**

Diffusion with temperature steps at two black walls gives the film conductivity $k/(1+4\Lambda/(3L))$, where $k$ is the bulk conductivity, $\Lambda$ the phonon mean free path and $L$ the thickness. The program derives this symbolically from the half-range fluxes and asserts those fluxes by quadrature over a medium with a linear temperature profile. It solves the full gray transport equation and asserts agreement with a random walk at $L=\Lambda$ and with the Hopf extrapolation length at $L=10\Lambda$. Over the scanned range from $0.01\Lambda$ to $20\Lambda$ it asserts that the formula lies above gray transport by less than 4 %; the largest printed excess is 3.35 %. For a 500 nm GaN buffer with rough inputs, the output shows a mean free path of 83 nm, a film conductivity of 164 W/(m K) and a drop of 7.6 K at 2.5 GW/m². A spectrum of mean free paths proportional to $\omega^{-2}$ lowers the conductivity to 128 W/(m K); other exponents give other values. A rough boundary resistance to the substrate would add 25 K in one-dimensional flow, but for the 2000 nm strip heat spreads sideways above it, and diffusion theory gives only about 13 K added. The lateral-spreading integral is asserted against a finite-difference solution.

## Numerical check

```python
"""
Result under test: a film between two black phonon walls has the cross-plane
conductivity  k_eff = k / (1 + 4*mfp/(3*L))  when gray phonon diffusion is
combined with temperature jumps at the walls.
k: bulk conductivity = C*v*mfp/3, C: heat capacity per volume, v: phonon speed,
mfp: mean free path, L: thickness. Wall temperatures are emission temperatures.
The formula is compared with the full gray transport equation, solved with
exponential-integral kernels and checked by a random walk of phonons.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, fixed_quad
from scipy.linalg import toeplitz
from scipy.special import expn
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve


def film_conductivity(k, mfp, thickness):
    return k / (1 + 4 * mfp / (3 * thickness))


def solve_slab(thickness, mfps, weights, cells=500):
    """Transport between black walls at temperatures 1 and 0.
    weights: share of each band in C*v. Fluxes are in units of C*v/4.
    Returns flux at hot wall, flux at cold wall, cell temperatures."""
    matrix = np.zeros((cells, cells))
    from_wall = np.zeros(cells)
    direct = 0.0
    for mfp, weight in zip(mfps, weights):
        h = thickness / cells / mfp
        e3 = expn(3, h * np.arange(cells + 1))
        row = np.empty(cells)
        row[0] = h + e3[1] - 0.5
        row[1:] = 0.5 * (e3[:-2] - 2 * e3[1:-1] + e3[2:])
        matrix += weight * (h * np.eye(cells) - toeplitz(row))
        from_wall += weight * 0.5 * (e3[:-1] - e3[1:])
        direct += weight * 2 * e3[-1]
    temperature = np.linalg.solve(matrix, from_wall)
    hot = 1 - 4 * from_wall @ temperature
    cold = direct + 4 * from_wall[::-1] @ temperature
    return hot, cold, temperature


# ---- symbolic: half-range fluxes, wall balances, film conductivity ----
C_, v_, m_, L_, T1, T2, Ta, Tb, q_ = sp.symbols("C v m L T1 T2 Ta Tb q", positive=True)
mu = sp.symbols("mu", real=True)
slope = (Tb - Ta) / L_
forward = sp.integrate(v_ * mu * C_ / 2 * (Ta - m_ * mu * slope), (mu, 0, 1))
backward = sp.integrate(-v_ * mu * C_ / 2 * (Tb - m_ * mu * slope), (mu, -1, 0))
net = sp.integrate(v_ * mu * C_ / 2 * (Ta - m_ * mu * slope), (mu, -1, 1))
sol = sp.solve([forward - C_ * v_ * T1 / 4, backward - C_ * v_ * T2 / 4],
               [Ta, Tb], dict=True)[0]
k_symbolic = sp.simplify(net.subs(sol) * L_ / (T1 - T2))
assert sp.simplify(k_symbolic - film_conductivity(C_ * v_ * m_ / 3, m_, L_)) == 0

# ---- half fluxes in a medium with linear temperature, by summing emission ----
T_local, gradient = 2.0, 0.3          # temperature, and change per mean free path
plus = 0.5 * quad(lambda t: (T_local - gradient * t) * expn(2, t), 0, 60)[0]
minus = 0.5 * quad(lambda t: (T_local + gradient * t) * expn(2, t), 0, 60)[0]
flux_linear = -gradient / 3           # diffusion law, units C*v
assert abs(plus - minus - flux_linear) < 1e-6
assert abs(plus - (T_local / 4 + flux_linear / 2)) < 1e-6

# ---- random walk: independent check of the transport solver ----
rng = np.random.default_rng(7)
walkers, depth = 200000, 1.0
cosine = np.sqrt(1 - rng.random(walkers))
position = np.zeros(walkers)
crossed = 0
while position.size:
    position = position - cosine * np.log(1 - rng.random(position.size))
    crossed += np.count_nonzero(position >= depth)
    position = position[(position > 0) & (position < depth)]
    cosine = 2 * rng.random(position.size) - 1
walk = crossed / walkers
walk_error = np.sqrt(walk * (1 - walk) / walkers)
unit_hot, unit_cold, _ = solve_slab(depth, [1.0], [1.0])
assert abs(unit_hot - unit_cold) < 1e-8
assert abs(walk - unit_hot) < 5 * walk_error

# ---- thick film: extrapolation length against the Hopf integral ----
thick = 10.0
thick_flux, _, thick_T = solve_slab(thick, [1.0], [1.0], 1000)
extrapolation = 0.5 * (4 / (3 * thick_flux) - thick)
hopf = 6 / np.pi**2 + fixed_quad(
    lambda x: 3 / x**2 - 1 / (1 - x / np.tan(x)), 0, np.pi / 2, n=20)[0] / np.pi
assert abs(extrapolation - hopf) < 1e-3
true_step = (1 - thick_T[0]) / (0.75 * thick_flux)
assert abs(true_step - 1 / np.sqrt(3)) < 0.03     # first cell has finite width

# ---- formula against transport over the whole range ----
ratios = np.array([0.01, 0.03, 0.1, 0.2, 0.4, 0.6, 0.8, 1, 1.5, 2, 3, 5, 10, 20])
excess = []
for ratio in ratios:
    transport_k = solve_slab(ratio, [1.0], [1.0])[0] * 0.75 * ratio
    excess.append(film_conductivity(1.0, 1.0, ratio) / transport_k - 1)
excess = np.array(excess)
assert np.all(excess > 0) and excess.max() < 0.04
assert excess[0] < 0.005 and excess[-1] < 0.006

# ---- worked example: GaN buffer, rough typical inputs ----
T_ref, T_use, k_power = 300.0, 425.0, 1.4
k_bulk, speed = 200.0, 4500.0                     # W/(m K), m/s
a_lat, c_lat = 3.19, 5.19                         # angstrom
L_nm, strip_nm, power_mm = 500.0, 2000.0, 5.0     # nm, nm, W/mm
R_boundary = 10.0                                 # m2 K/GW
pairs = 2 / (np.sqrt(3) / 2 * a_lat**2 * c_lat * 1e-30)
omega_max = speed * (6 * np.pi**2 * pairs) ** (1 / 3)
nodes, node_w = np.polynomial.legendre.leggauss(40)
omega = 0.5 * omega_max * (nodes + 1)
d_omega = 0.5 * omega_max * node_w
states = 3 * omega**2 / (2 * np.pi**2 * speed**3) * d_omega


def band_capacity(T):
    x = const.hbar * omega / (const.k * T)
    return states * const.k * x**2 * np.exp(x) / np.expm1(x)**2


def energy_density(T):
    return np.sum(states * const.hbar * omega
                  / np.expm1(const.hbar * omega / (const.k * T)))


bands = band_capacity(T_ref)
C_vol = bands.sum()
mfp_nm = 3 * k_bulk / (C_vol * speed) * 1e9
k_film = film_conductivity(k_bulk, mfp_nm, L_nm)
flux = power_mm * 1e3 / (strip_nm * 1e-9) * 1e-9  # GW/m2
drop_fourier = flux * L_nm / k_bulk
drop_film = flux * L_nm / k_film
jump = 2 * flux * 1e9 / (C_vol * speed)
assert abs(drop_film - drop_fourier - 2 * jump) < 1e-9
gray_flux, gray_cold, _ = solve_slab(L_nm, [mfp_nm], [1.0])
k_gray = gray_flux * C_vol * speed / 4 * L_nm * 1e-9
emitted = speed / 4 * (energy_density(T_ref + drop_film / 2)
                       - energy_density(T_ref - drop_film / 2))
linear_error = emitted / (C_vol * speed * drop_film / 4) - 1
assert abs(linear_error) < 1e-3

# broad spectrum with mfp ~ omega**-2 and the same bulk conductivity
shape = (omega_max / omega)**2
mfp_short = 3 * k_bulk / (speed * np.sum(bands * shape)) * 1e9
spec_hot, spec_cold, _ = solve_slab(L_nm, mfp_short * shape, bands / C_vol)
assert abs(spec_hot - spec_cold) < 1e-6
k_spectral = spec_hot * C_vol * speed / 4 * L_nm * 1e-9
assert k_spectral < k_gray < k_film < k_bulk

# temperature of use
k_hot = k_bulk * (T_use / T_ref)**(-k_power)
mfp_hot = 3 * k_hot / (band_capacity(T_use).sum() * speed) * 1e9
k_film_hot = film_conductivity(k_hot, mfp_hot, L_nm)

# lateral spreading: mean strip temperature relative to one-dimensional flow
width = strip_nm / L_nm
spread = 4 / (np.pi * width) * quad(
    lambda s: np.sin(s * width / 2)**2 * np.tanh(s) / s**3, 0, 200, limit=1000)[0]
step, nx, nz = 0.05, 160, 20


def chain(n):
    main = np.full(n, 2.0)
    main[[0, -1]] = 1.0
    return diags([-np.ones(n - 1), main, -np.ones(n - 1)], [-1, 0, 1]).tolil()


vertical = chain(nz)
vertical[nz - 1, nz - 1] += 2.0                   # cold base half a cell away
grid = (kron(chain(nx), identity(nz)) + kron(identity(nx), vertical)).tocsc()
heated = int(round(width / 2 / step))
source = np.zeros((nx, nz))
source[:heated, 0] = step
field = spsolve(grid, source.ravel()).reshape(nx, nz)
spread_grid = field[:heated, 0].mean() + step / 2
assert abs(spread - spread_grid) < 0.01

# ---- output ----
print("Transport check, L = mfp, flux in units of C v dT/4:")
print(f"  integral equation {unit_hot:.4f}, random walk {walk:.4f} +- {walk_error:.4f}")
print(f"  diffusion with jumps {1 / (1 + 0.75 * depth):.4f}")
print(f"Extrapolation length / mfp: transport {extrapolation:.4f}, Hopf {hopf:.4f}")
print(f"True wall step / (mfp * gradient), first cell: {true_step:.3f}")
print("Excess of formula over gray transport:")
for ratio, value in zip(ratios, excess):
    if ratio in (0.01, 0.1, 0.6, 1, 3, 10, 20):
        print(f"  L/mfp = {ratio:5.2f}: {100 * value:.2f} %")
print(f"Largest excess in scan: {100 * excess.max():.2f} % at L/mfp = "
      f"{ratios[excess.argmax()]:.1f}")
print("GaN buffer, rough inputs:")
print(f"  bulk k {k_bulk:.0f} W/(m K), speed {speed:.0f} m/s, T {T_ref:.0f} K")
print(f"  lattice lengths a {a_lat:.2f}, c {c_lat:.2f} angstrom")
print(f"  thickness {L_nm:.0f} nm, strip {strip_nm:.0f} nm, power {power_mm:.0f} W/mm")
print(f"Debye cutoff energy: {const.hbar * omega_max / const.e:.4f} eV")
print(f"Heat capacity, three modes per Ga-N pair: {C_vol / 1e6:.3f} MJ/(m3 K)")
print(f"Gray mean free path: {mfp_nm:.1f} nm; L/mfp = {L_nm / mfp_nm:.2f}")
print(f"4 mfp/(3 L): {4 * mfp_nm / (3 * L_nm):.4f}")
print(f"Film conductivity, formula: {k_film:.1f} W/(m K)")
au_factor = const.physical_constants["atomic unit of time"][0] \
    * const.physical_constants["Bohr radius"][0] / const.k
print(f"  the same in atomic units with k_B = 1: {k_film * au_factor:.5f}")
print(f"Heat flux: {flux:.2f} GW/m2")
print(f"Film drop without jumps: {drop_fourier:.2f} K")
print(f"Jump at each wall: {jump:.3f} K; film drop with jumps: {drop_film:.2f} K")
print("Thickness table, formula and gray transport in W/(m K):")
for size in (50.0, 100.0, 200.0, 1000.0, 2000.0):
    exact_k = solve_slab(size, [mfp_nm], [1.0])[0] * C_vol * speed / 4 * size * 1e-9
    print(f"  L = {size:.0f} nm: {film_conductivity(k_bulk, mfp_nm, size):.1f}, {exact_k:.1f}")
print("Neglected effects for the 500 nm example:" if L_nm == 500 else "Neglected effects:")
print(f"  gray transport: k_film {k_gray:.1f} W/(m K)")
print(f"  broad spectrum: k_film {k_spectral:.1f} W/(m K), shortest mfp {mfp_short:.1f} nm")
print(f"  at {T_use:.0f} K, k ~ T^-{k_power}: bulk {k_hot:.1f}, film {k_film_hot:.1f} W/(m K)")
print(f"    mean free path there {mfp_hot:.1f} nm, film drop {flux * L_nm / k_film_hot:.2f} K")
print(f"  spreading: mean drop / 1D drop {spread:.3f} (grid {spread_grid:.3f})")
print(f"  film resistance {L_nm / k_film:.2f}, boundary {R_boundary:.0f} m2 K/GW (rough)")
print(f"    drop at that boundary in one-dimensional flow {flux * R_boundary:.1f} K")
print(f"  linearized emission: relative error {linear_error:.1e}")
print("no test failed")
```

It prints:

```
Transport check, L = mfp, flux in units of C v dT/4:
  integral equation 0.5534, random walk 0.5524 +- 0.0011
  diffusion with jumps 0.5714
Extrapolation length / mfp: transport 0.7103, Hopf 0.7104
True wall step / (mfp * gradient), first cell: 0.589
Excess of formula over gray transport:
  L/mfp =  0.01: 0.23 %
  L/mfp =  0.10: 1.59 %
  L/mfp =  0.60: 3.35 %
  L/mfp =  1.00: 3.26 %
  L/mfp =  3.00: 2.00 %
  L/mfp = 10.00: 0.76 %
  L/mfp = 20.00: 0.37 %
Largest excess in scan: 3.35 % at L/mfp = 0.8
GaN buffer, rough inputs:
  bulk k 200 W/(m K), speed 4500 m/s, T 300 K
  lattice lengths a 3.19, c 5.19 angstrom
  thickness 500 nm, strip 2000 nm, power 5 W/mm
Debye cutoff energy: 0.0407 eV
Heat capacity, three modes per Ga-N pair: 1.605 MJ/(m3 K)
Gray mean free path: 83.1 nm; L/mfp = 6.02
4 mfp/(3 L): 0.2215
Film conductivity, formula: 163.7 W/(m K)
  the same in atomic units with k_B = 1: 0.01518
Heat flux: 2.50 GW/m2
Film drop without jumps: 6.25 K
Jump at each wall: 0.692 K; film drop with jumps: 7.63 K
Thickness table, formula and gray transport in W/(m K):
  L = 50 nm: 62.2, 60.2
  L = 100 nm: 94.9, 92.0
  L = 200 nm: 128.7, 125.8
  L = 1000 nm: 180.1, 178.9
  L = 2000 nm: 189.5, 189.0
Neglected effects for the 500 nm example:
  gray transport: k_film 161.8 W/(m K)
  broad spectrum: k_film 128.4 W/(m K), shortest mfp 26.2 nm
  at 425 K, k ~ T^-1.4: bulk 122.8, film 108.9 W/(m K)
    mean free path there 48.0 nm, film drop 11.48 K
  spreading: mean drop / 1D drop 0.865 (grid 0.865)
  film resistance 3.05, boundary 10 m2 K/GW (rough)
    drop at that boundary in one-dimensional flow 25.0 K
  linearized emission: relative error -1.7e-05
no test failed
```
